# Maxwell's spreading resistance of a circular constriction between two half-spaces: a numerical check

```python
"""
Diffusive resistance of a circular opening between two half-spaces:
    R = rho / (2 a)
rho: resistivity; a: opening radius; V: total potential difference.
The plane outside the opening is insulating. Above the plane,
u = V/2 - phi is the departure of the potential phi from its far value.
xi, s: oblate spheroidal coordinates, with the opening at xi = 0.
Numerical units: length in angstrom, resistance in hbar/e^2,
resistivity in hbar*angstrom/e^2, e*V in eV, current in e*eV/hbar.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import ellipe, ellipk

# Model inputs
fermi_energy = 5.0
mean_free_path = 10.0
a = 200.0
V = 0.001

k_fermi = (np.sqrt(2 * const.m_e * fermi_energy * const.e)
           / const.hbar * const.angstrom)
rho = 3 * np.pi**2 / (k_fermi**2 * mean_free_path)
R_maxwell = rho / (2 * a)
ohm_per_unit = const.hbar / const.e**2

# Metric of the spheroidal coordinates, from their definition
x, s, length = sp.symbols("x s length", positive=True)
z_sym = length * x * s
r_sym = length * sp.sqrt(1 + x**2) * sp.sqrt(1 - s**2)
g_xx = sp.diff(r_sym, x)**2 + sp.diff(z_sym, x)**2
g_ss = sp.diff(r_sym, s)**2 + sp.diff(z_sym, s)**2
g_xs = (sp.diff(r_sym, x) * sp.diff(r_sym, s)
        + sp.diff(z_sym, x) * sp.diff(z_sym, s))
assert sp.simplify(g_xs) == 0
assert sp.simplify(g_xx - length**2 * (x**2 + s**2) / (1 + x**2)) == 0
assert sp.simplify(g_ss - length**2 * (x**2 + s**2) / (1 - s**2)) == 0


def u_formula(r, z):
    """Derived potential departure at cylindrical position r, z >= 0."""
    q = r * r + z * z - a * a
    root = np.hypot(q, 2 * a * z)
    if q >= 0:
        xi_squared = (q + root) / (2 * a * a)
    else:
        xi_squared = 2 * z * z / (root - q)
    return V / np.pi * (np.pi / 2 - np.arctan(np.sqrt(xi_squared)))


# Laplace's equation by finite differences in cylindrical coordinates
h = 1e-3 * a
for r, z in [(0.5 * a, 0.4 * a), (1.5 * a, 0.7 * a), (2 * a, 0.3 * a)]:
    center = u_formula(r, z)
    right, left = u_formula(r + h, z), u_formula(r - h, z)
    up, down = u_formula(r, z + h), u_formula(r, z - h)
    terms = np.array([(right - 2 * center + left) / h**2,
                      (right - left) / (2 * h * r),
                      (up - 2 * center + down) / h**2])
    assert abs(terms.sum()) < 1e-4 * np.abs(terms).sum()

# Boundary values on the opening and on the insulator
for r in (0.0, 0.4 * a, 0.9 * a):
    assert abs(u_formula(r, 0.0) - V / 2) < 1e-12 * V
h_wall = 1e-5 * a
for r in (1.3 * a, 2.0 * a):
    slope = (u_formula(r, h_wall) - u_formula(r, 0.0)) / h_wall
    assert abs(slope) < 1e-3 * V / (np.pi * a)

# Current through a hemisphere, from the gradient of the potential
nodes, weights = np.polynomial.legendre.leggauss(60)
mu, w_mu = (nodes + 1) / 2, weights / 2
radius = 2 * a
radial_slope = []
for cosine in mu:
    sine = np.sqrt(1 - cosine**2)
    outer = u_formula((radius + h) * sine, (radius + h) * cosine)
    inner = u_formula((radius - h) * sine, (radius - h) * cosine)
    radial_slope.append((outer - inner) / (2 * h))
I_hemisphere = -2 * np.pi * radius**2 / rho * np.dot(w_mu, radial_slope)
assert abs(I_hemisphere * R_maxwell / V - 1) < 1e-5


def disc_integral(r, b):
    """Integral of 1/distance over a disc of radius b, in its plane."""
    m = (np.minimum(r, b) / np.maximum(r, b))**2
    inside = 4 * b * ellipe(m)
    outside = 4 * r * (ellipe(m) - (1 - m) * ellipk(m))
    return np.where(r < b, inside, outside)


def solve_rings(count):
    """Find the ring current densities that hold the disc at u = V/2."""
    edges = a * np.sin(np.linspace(0, np.pi / 2, count + 1))
    points = (edges[:-1] + edges[1:]) / 2
    discs = disc_integral(points[:, None], edges[None, :])
    matrix = rho / (2 * np.pi) * np.diff(discs, axis=1)
    density = np.linalg.solve(matrix, np.full(count, V / 2))
    cumulative = np.cumsum(density * np.pi * np.diff(edges**2))
    return edges, points, density, cumulative


_, _, _, coarse_current = solve_rings(100)
edges, points, density, cumulative = solve_rings(400)
I_rings = cumulative[-1]
R_coarse = V / coarse_current[-1]
R_rings = V / I_rings
# The tolerance allows for the finite ring width at the singular edge.
assert abs(R_rings / R_maxwell - 1) < 2e-3
assert abs(R_rings - R_maxwell) < abs(R_coarse - R_maxwell)

fraction_formula = 1 - np.sqrt(np.maximum(0, 1 - (edges[1:] / a)**2))
assert np.max(np.abs(cumulative / I_rings - fraction_formula)) < 5e-3
interior = points < 0.9 * a
density_formula = V / (np.pi * rho * np.sqrt(a**2 - points**2))
assert np.max(np.abs(density / density_formula - 1)[interior]) < 1e-2

half_radius = np.sqrt(3) / 2 * a
half_radius_rings = np.interp(0.5, cumulative / I_rings, edges[1:])
assert abs(half_radius_rings / half_radius - 1) < 5e-3
center_to_mean = density[0] / (I_rings / (np.pi * a**2))
assert abs(center_to_mean - 0.5) < 5e-3


def axis_drop_fraction(z):
    """Part of the total drop between -z and z, from the ring currents."""
    ring_integral = 2 * np.pi * np.diff(np.sqrt(edges**2 + z * z))
    u = rho / (2 * np.pi) * np.dot(density, ring_integral)
    return 1 - u / (V / 2)


for z in (0.5 * a, a, 3 * a):
    derived = 2 / np.pi * np.arctan(z / a)
    assert abs(axis_drop_fraction(z) - derived) < 2e-3
depth_90 = a * np.tan(0.45 * np.pi)
drop_at_depth = axis_drop_fraction(depth_90)
assert abs(drop_at_depth - 0.9) < 2e-3

# Bulk conductivity from a displaced Fermi sphere, with hbar = m = e = 1
shift = 1e-3 * k_fermi
force = shift * k_fermi / mean_free_path
boundary = (shift * nodes
            + np.sqrt(k_fermi**2 - shift**2 * (1 - nodes**2)))
bulk_current = np.dot(weights, nodes * boundary**4 / 4) / (2 * np.pi**2)
sigma_sphere = bulk_current / force
assert abs(sigma_sphere * rho - 1) < 1e-6

# Ballistic current from the extra occupied energy shell on one side
energy = k_fermi**2 / 2
energy_step = 1e-4 * energy
k_outer = np.sqrt(2 * (energy + energy_step))
k_nodes = k_fermi + (k_outer - k_fermi) * mu
k_weights = (k_outer - k_fermi) * w_mu
shell_flux = (np.dot(w_mu, mu) * np.dot(k_weights, k_nodes**3)
              / (2 * np.pi**2))
R_ballistic_shell = energy_step / (np.pi * a**2 * shell_flux)
R_ballistic = 4 * np.pi / (k_fermi**2 * a**2)
ballistic_ratio = 8 * mean_free_path / (3 * np.pi * a)
assert abs(R_ballistic_shell / R_ballistic - 1) < 1e-3
assert abs(R_ballistic_shell * 2 * a * sigma_sphere
           / ballistic_ratio - 1) < 1e-3

print(f"Fermi energy: {fermi_energy:.1f} eV")
print(f"Mean free path l: {mean_free_path:.1f} angstrom")
print(f"Opening radius a: {a:.1f} angstrom")
print(f"Potential difference times e: {V:.4f} eV")
print(f"Fermi wave number: {k_fermi:.5f} 1/angstrom")
print(f"Resistivity rho: {rho:.5f} hbar*angstrom/e^2")
print(f"Maxwell resistance: {R_maxwell:.7f} hbar/e^2")
print(f"Maxwell resistance: {R_maxwell * ohm_per_unit:.4f} ohm")
print(f"One-side resistance: {R_maxwell / 2:.7f} hbar/e^2")
print(f"Current from formula: {V / R_maxwell:.6f} e*eV/hbar")
print(f"Current through hemisphere: {I_hemisphere:.6f} e*eV/hbar")
print(f"Resistance, 100 rings: {R_coarse:.7f} hbar/e^2")
print(f"Resistance, 400 rings: {R_rings:.7f} hbar/e^2")
print(f"Relative error, 100 rings: {R_coarse / R_maxwell - 1:.2e}")
print(f"Relative error, 400 rings: {R_rings / R_maxwell - 1:.2e}")
print(f"Half-current radius, formula: {half_radius:.3f} angstrom")
print(f"Half-current radius, rings: {half_radius_rings:.3f} angstrom")
print(f"Central/mean current density, rings: {center_to_mean:.5f}")
print(f"Axial depth for 90% of drop: {depth_90:.2f} angstrom")
print(f"Drop fraction at that depth, rings: {drop_at_depth:.5f}")
print(f"Mean free path / radius: {mean_free_path / a:.4f}")
print(f"Ballistic resistance scale: {R_ballistic:.7f} hbar/e^2")
print(f"Ballistic / Maxwell resistance: {ballistic_ratio:.5f}")
print("all good")
```

Running it gives:

```
Fermi energy: 5.0 eV
Mean free path l: 10.0 angstrom
Opening radius a: 200.0 angstrom
Potential difference times e: 0.0010 eV
Fermi wave number: 1.14558 1/angstrom
Resistivity rho: 2.25618 hbar*angstrom/e^2
Maxwell resistance: 0.0056405 hbar/e^2
Maxwell resistance: 23.1723 ohm
One-side resistance: 0.0028202 hbar/e^2
Current from formula: 0.177291 e*eV/hbar
Current through hemisphere: 0.177291 e*eV/hbar
Resistance, 100 rings: 0.0056406 hbar/e^2
Resistance, 400 rings: 0.0056405 hbar/e^2
Relative error, 100 rings: 2.44e-05
Relative error, 400 rings: 1.53e-06
Half-current radius, formula: 173.205 angstrom
Half-current radius, rings: 173.205 angstrom
Central/mean current density, rings: 0.50000
Axial depth for 90% of drop: 1262.75 angstrom
Drop fraction at that depth, rings: 0.90000
Mean free path / radius: 0.0500
Ballistic resistance scale: 0.0002394 hbar/e^2
Ballistic / Maxwell resistance: 0.04244
all good
```
